# Why final crater depth over total time can misplace buried interfaces

**The argument under review**

A film of two layers is sputtered with a steady ion beam. The signal of the upper layer gives way to that of the lower one after 200 s, and sputtering is stopped after 600 s, when the lower layer has just been removed. The finished crater is 200 nm deep. The author reasons:

"The beam was steady, so the erosion rate was steady. The rate is the crater depth divided by the total time, 200 nm / 600 s = 0.333 nm/s. The interface was reached after 200 s and therefore lies at 66.7 nm. The layers are 66.7 nm and 133.3 nm thick."

The readings and the arithmetic are sound. The fault lies in the first sentence, and the conclusion falls with it.

**A steady beam does not imply a steady erosion rate**

Let \(J\) be the ion current per unit area of the film surface, carried by singly charged ions of charge \(e\). Then \(J/e\) ions arrive per unit area and time. If each removes \(Y\) atoms on average, \(YJ/e\) atoms leave per unit area and time. A solid with \(n\) atoms per unit volume loses height at the rate

\[
r=\frac{YJ}{e\,n}.
\]

A steady beam fixes \(J\). For given ions, energy and angle of incidence, the sputter yield \(Y\) and the atom density \(n\) depend on the material and can change at the interface. The author needs \(Y/n\) to be the same in both layers, and nothing in the record shows that it is.

**The correct depth scale for two layers**

Count depth \(z\) downward from the original surface. Let the upper layer have thickness \(d_1\) and rate \(r_1\), and the lower layer \(d_2\) and \(r_2\). Assume a flat crater floor, a sharp interface, a constant rate within each layer, and an interface time \(t_1\) read when the floor reaches the interface. A layer of thickness \(d_i\) lasts for a time \(d_i/r_i\), so

\[
t_1=\frac{d_1}{r_1},\qquad T=\frac{d_1}{r_1}+\frac{d_2}{r_2},\qquad Z=d_1+d_2,
\]

where \(T\) is the total time and \(Z\) the final crater depth. The author's scale assigns to time \(t\) the depth \(Rt\), with \(R=Z/T\). Define the error as assigned depth minus true depth, so that a negative error means "too shallow". At the interface,

\[
E=\frac{Z\,t_1}{T}-d_1=\frac{(d_1+d_2)\,t_1-d_1T}{T}.
\]

Insert \(T=t_1+d_2/r_2\) in the numerator. The terms \(d_1t_1\) cancel, leaving \(d_2t_1-d_1d_2/r_2\). With \(t_1=d_1/r_1\),

\[
E=\frac{d_1d_2\left(\dfrac{1}{r_1}-\dfrac{1}{r_2}\right)}{\dfrac{d_1}{r_1}+\dfrac{d_2}{r_2}}.
\]

Multiplying numerator and denominator by \(r_1r_2\) gives

\[
E=\frac{d_1d_2\,(r_2-r_1)}{d_1r_2+d_2r_1}.
\]

The denominator is positive, so the sign is that of \(r_2-r_1\). A fast layer on top places the interface too shallow, because that layer takes up a smaller share of the time than of the depth. For two layers the error vanishes only if \(r_1=r_2\).

**A film that produces the author's record**

Suppose that the film really consists of two 100 nm layers, eroding at 0.5 nm/s and then at 0.25 nm/s. The upper layer lasts 100/0.5 = 200 s and the lower one 100/0.25 = 400 s. The total is 600 s and the crater is 200 nm deep, which are the author's readings. The interface is at 100 nm, and the author puts it at 66.7 nm. The formula gives

\[
E=\frac{100\times100\times(0.25-0.5)}{100\times0.25+100\times0.5}\ \text{nm}
=\frac{-2500}{75}\ \text{nm}=-33.3\ \text{nm},
\]

which is 33.3 % of the true interface depth. The two equal layers appear as 66.7 nm and 133.3 nm, in the ratio 1:2 of their sputtering times.

The rate of 0.333 nm/s is a correct average over time: \((0.5\times200+0.25\times400)/600\). It is not the plain average of the two rates, 0.375 nm/s, which would give a crater of \(0.375\times600=225\) nm, in conflict with the measured depth. The author has the right average but uses it for a part of the run to which it does not apply.

**The error between the interface and the end points**

During the upper layer the error is \((R-r_1)t\). During the lower layer it changes at the rate \(R-r_2\), and it returns to zero at \(t=T\). Since \(R\) is a time-weighted average of \(r_1\) and \(r_2\), it lies between them, and the two slopes have opposite signs. The size of the error therefore rises steadily up to the interface and falls steadily after it. For the film above:

| Time (s) | True depth (nm) | Assigned depth (nm) | Error (nm) |
|---:|---:|---:|---:|
| 0 | 0.0 | 0.0 | 0.0 |
| 100 | 50.0 | 33.3 | −16.7 |
| 200 | 100.0 | 66.7 | −33.3 |
| 400 | 150.0 | 133.3 | −16.7 |
| 600 | 200.0 | 200.0 | 0.0 |

Agreement at the bottom of the crater is thus no evidence for the scale in between. The scale was made to agree there.

Widths are distorted too. A feature of width \(w\) inside layer \(i\) that erodes at the layer's own rate, such as a lightly doped band, lasts for \(w/r_i\) and is assigned the width \(wR/r_i\). A 10 nm band of this kind appears 6.67 nm wide in the upper layer and 13.33 nm wide in the lower one. A comparison of their widths across the interface would show a factor of two that is absent from the film. A band of a different material has its own rate, which then takes the place of \(r_i\).

**Reversed order and limiting cases**

Now put the slow layer on top, keeping each material's thickness and rate. Exchanging the labels 1 and 2 in the formula leaves the denominator unchanged and reverses the sign of the numerator. The interface is now reached after 400 s and is assigned to 133.3 nm, an error of +33.3 nm. The total time and the final depth are the same as before, so these two numbers alone cannot reveal even the sign of the error.

Three limits show how the error behaves.

- If \(r_2=r_1(1+\varepsilon)\) with \(|\varepsilon|\ll1\), then \(E\approx\varepsilon\,d_1d_2/(d_1+d_2)\) to first order. For two layers of equal thickness \(d\) this is \(\varepsilon d/2\). The shortcut is acceptable when the size of this error, whatever its sign, is below the largest error that can be tolerated.
- If \(r_2/r_1\to0\) at fixed thicknesses, then \(E\to-d_1\). Nearly all the time is spent in the lower layer, and the interface is assigned to the surface. If instead \(r_2/r_1\to\infty\), then \(E\to+d_2\), and it is assigned to the crater bottom.
- If \(d_1\to0\) with \(d_2\) and both rates fixed, then \(E/d_1\to r_2/r_1-1\). The error in nanometres vanishes, but for unequal rates the relative error in the thickness of the thin layer does not.

**More than two layers**

The author could be answered too strongly, with the claim that the shortcut misplaces every buried interface. That is also false. Consider an interface in any stack, with thickness \(A\) above it and \(B\) below it. Let \(t_A\) and \(t_B\) be the times needed to remove these parts, and define the mean rates \(a=A/t_A\) and \(b=B/t_B\). Then

\[
E=\frac{(A+B)\,t_A}{t_A+t_B}-A=\frac{B\,t_A-A\,t_B}{t_A+t_B}.
\]

Substituting \(t_A=A/a\) and \(t_B=B/b\), and multiplying numerator and denominator by \(ab\), gives

\[
E=\frac{AB\,(b-a)}{Ab+Ba}.
\]

The interface is placed correctly if and only if the mean rate above it equals the mean rate below it. The individual rates need not be equal.

For example, add a third 100 nm layer that erodes at 0.3333 nm/s. The mean rate above the second interface is 200 nm / 600 s, which is the same value. The shortcut then places the second interface correctly at 200.0 nm, while the first, truly at 100 nm, is still assigned to 66.7 nm. One interface confirmed by other means does not validate the rest.

The general formula was tested on five random four-layer stacks, with thicknesses of 20 to 120 nm and rates of 0.2 to 0.8 nm/s, by advancing the crater floor in steps of 0.02 s. The largest disagreement at any interface was 0.008 nm.

**What the record lacks, and how to supply it**

The fault cannot be mended by a better analysis of the same three readings. With \(t_1\), \(T\) and \(Z\) known, the two rates obey a single equation,

\[
r_1t_1+r_2(T-t_1)=Z .
\]

Any \(d_1=r_1t_1\) between 0 and \(Z\) satisfies it with a positive \(r_2\). A film with layers of 50 and 150 nm, eroding at 0.25 and 0.375 nm/s, also gives 200 s, 600 s and 200 nm. The author's answer is the member of this family with equal rates, selected by assumption.

Under the assumptions made for the two-layer scale, including a constant rate within each layer, one further measurement is enough. A second crater, made on the same film with the same beam and stopped at the interface, has depth \(d_1\). Here it would be 100 nm deep after 200 s, so that

\[
r_1=\frac{100}{200}=0.5\ \text{nm/s},\qquad
r_2=\frac{200-100}{600-200}=0.25\ \text{nm/s}.
\]

The depth scale then has two straight pieces: \(z=r_1t\) up to \(t_1\), and \(z=d_1+r_2(t-t_1)\) after it.

Alternatively, the ratio \(s=r_2/r_1\) may be known from reference films of the same materials sputtered under the same conditions. Putting \(r_2=sr_1\) into the single equation gives \(r_1=Z/[t_1+s(T-t_1)]\), and hence

\[
d_1=r_1t_1=\frac{Z\,t_1}{t_1+s\,(T-t_1)} .
\]

With \(s=0.5\) this is \(200\times200/(200+0.5\times400)=100\) nm. Setting \(s=1\) returns the author's 66.7 nm and makes the hidden assumption visible.

**Comparison with a real profile**

The numbers are meant to lie in the regime of an oxide coating profiled with argon ions of a few keV, with HfO₂ as the lower layer; the upper layer is a model material. A rough HfO₂ density of 9.7 g/cm³ corresponds to about \(8.3\times10^{22}\) atoms/cm³. With a rough current density of 200 µA/cm², the relation \(Y=r\,e\,n/J\) turns 0.25 nm/s into a yield of about 1.7 atoms per ion, a reasonable order of magnitude for such a beam. Real profiles depart from the assumptions made above. The following changes in the assigned depth of 66.7 nm were computed one at a time, with rough sizes for each effect and the true interface held at 100 nm:

- A rate that changes smoothly across the interface, as a logistic step of length 1.5 nm, gives +0.6 nm.
- A signal change read 3 nm before the floor reaches the interface, with both rates left sharp and the end point of the run taken as exact, gives −2.0 nm.
- A beam current that falls linearly by 5 % per 600 s gives −1.2 nm.
- A top 2 nm that erodes at twice the layer's rate gives −0.4 nm.
- A crater depth read 2 % too large gives +1.3 nm.

Before rounding, their sizes add up to 5.6 nm, about one sixth of the 33.3 nm error. For these inputs the unequal rates dominate; with nearly equal rates they would not. The 3 nm offset is imposed, not derived from a model of ion mixing. Mixing can move the signal change ahead of the interface, but it also brings the slower material into the eroding zone early, and this cancels much of the shift in assigned depth. Roughening of the crater floor, preferential loss of oxygen and charging of the insulating oxide are not included. The second crater is not immune either: if it is stopped when the signal changes 3 nm early, its depth is 97 nm instead of 100 nm.

**Recommendation**

The reported layer thicknesses should be withdrawn until the author supplies a crater stopped at the interface, a measured ratio of the two rates, or a direct measurement of the layers, such as a cross-section image. The total thickness of 200 nm may stand, within the accuracy of the crater measurement and of the stopping point. If the signal that marks the end of the lower layer comes 3 nm early, a 200 nm crater belongs to a 203 nm film. The main computed values are listed in the numerical output.

## Computed values

```
layer thicknesses, top and lower: 100, 100 nm
erosion rates, top and lower: 0.50, 0.25 nm/s
interface time: 200.0 s
total time: 600.0 s
final crater depth: 200 nm
crater depth / total time: 0.3333 nm/s
plain average of the two rates: 0.3750 nm/s
assigned interface depth: 66.7 nm
error at interface: -33.3 nm
error relative to true depth: -33.3 %
apparent lower-layer thickness: 133.3 nm
time of largest error: 200.0 s
time (s), true depth (nm), assigned depth (nm), error (nm):
    0     0.0     0.0     0.0
  100    50.0    33.3   -16.7
  200   100.0    66.7   -33.3
  300   125.0   100.0   -25.0
  400   150.0   133.3   -16.7
  500   175.0   166.7    -8.3
  600   200.0   200.0    -0.0
reversed stack, interface time: 400.0 s
reversed stack, assigned depth: 133.3 nm
reversed stack, error: 33.3 nm
10 nm band in top layer appears as: 6.67 nm
10 nm band in lower layer appears as: 13.33 nm
three layers of 100 nm, third rate: 0.3333 nm/s
  first interface (true 100 nm): 66.7 nm
  second interface (true 200 nm): 200.0 nm
other stack, thicknesses: 50, 150 nm
other stack, rates: 0.250, 0.375 nm/s
other stack, interface and total time: 200.0, 600.0 s
stopped crater depth: 100.0 nm
rates from two craters: 0.500, 0.250 nm/s
largest misfit of two-piece scale: 0.000 nm
largest misfit, random stacks: 0.008 nm
HfO2 density (rough): 9.7 g/cm3
beam current density (rough): 200 uA/cm2
HfO2 atom density: 8.33e+22 atoms/cm3
implied HfO2 sputter yield: 1.67 atoms/ion
shifts of assigned interface depth from neglected effects:
  rate blurred, length 1.5 nm: +0.64 nm
  signal early by 3.0 nm: -2.00 nm
  current falls 5 % in 600 s: -1.16 nm
  top 2.0 nm at double rate: -0.45 nm
  crater read 2 % too deep: +1.33 nm
  sum of sizes: 5.58 nm
```
